# Weak localization in two dimensions from summed return probabilities: a program that tests the result

```python
"""Weak localization in two dimensions, spin degeneracy 2, no spin-orbit coupling.

Result under test:
    delta_sigma = -(2 e^2 D/(pi hbar)) * integral of C(t) dt
                = -(e^2/(2 pi^2 hbar)) * ln(tau_phi/tau),  C(t) = 1/(4 pi D t)
tau: elastic scattering time; tau_phi: phase-coherence time; D: diffusion
constant; C: classical return density. The coefficient of ln(tau_phi) is the
universal part; the lower cutoff tau holds to logarithmic accuracy.
Quadrature tests use hbar = m = e = k_F = 1; the worked example uses SI inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


# ---- Classical return density from simulated random flights (v = tau = 1)
def flight_return_density(total_time, walkers=200000):
    """Density near the origin, averaged over a small disc, times 4 pi D t."""
    diffusion = 0.5
    x = np.zeros(walkers)
    y = np.zeros(walkers)
    left = np.full(walkers, float(total_time))
    while np.any(left > 0):
        step = np.minimum(rng.exponential(1.0, walkers), left)
        angle = rng.uniform(0, 2 * np.pi, walkers)
        x += step * np.cos(angle)
        y += step * np.sin(angle)
        left -= step
    spread = 4 * diffusion * total_time
    fraction = np.mean(x**2 + y**2 < 0.1 * spread)
    # a Gaussian of central density 1/(4 pi D t) puts 1-exp(-0.1) in the disc
    return fraction / (1 - np.exp(-0.1))


flight_5 = flight_return_density(5)
flight_20 = flight_return_density(20)
# tolerance: about 1 % sampling noise and 1 % finite-speed correction
assert abs(flight_5 - 1) < 0.04
assert abs(flight_20 - 1) < 0.04


# ---- Interference of reversed paths: exact evolution on disordered lattices
def backscatter_ratio(phase_width, samples=100, side=16, disorder=3.0):
    """Probability k -> -k divided by that to other equivalent wave vectors."""
    sites = side * side
    index = np.arange(sites).reshape(side, side)
    start = index.ravel()
    right = np.roll(index, -1, axis=0).ravel()
    up = np.roll(index, -1, axis=1).ravel()
    px, py = np.divmod(start, side)
    modes = np.array([(2, 5), (-2, -5), (2, -5), (-2, 5),
                      (5, 2), (-5, -2), (5, -2), (-5, 2)])
    phase = 2j * np.pi / side * (np.outer(modes[:, 0], px)
                                 + np.outer(modes[:, 1], py))
    waves = np.exp(phase) / side
    own = np.arange(8)
    opposite = own ^ 1
    other = np.ones((8, 8), dtype=bool)
    other[own, own] = False
    other[own, opposite] = False
    back_sum = 0.0
    other_sum = 0.0
    for _ in range(samples):
        ham = np.zeros((sites, sites), dtype=complex)
        for neighbour in (right, up):
            hop = np.exp(1j * phase_width * rng.uniform(-1, 1, sites))
            ham[start, neighbour] -= hop
            ham[neighbour, start] -= hop.conj()
        ham[start, start] = disorder * rng.uniform(-0.5, 0.5, sites)
        if phase_width == 0:
            ham = ham.real.copy()
        energy, vectors = np.linalg.eigh(ham)
        overlap = waves.conj() @ vectors
        for time in (10, 14, 18, 22, 26):
            evolve = (overlap * np.exp(-1j * energy * time)) @ overlap.conj().T
            prob = np.abs(evolve)**2
            back_sum += prob[own, opposite].mean()
            other_sum += prob[other].mean()
    return back_sum / other_sum


echo_no_flux = backscatter_ratio(0.0)
echo_flux = backscatter_ratio(1.0)
# tolerance: speckle noise of some 4000 partly correlated intensities
assert abs(echo_no_flux - 2) < 0.2
assert abs(echo_flux - 1) < 0.2

# ---- Momentum quadrature with full Green functions, k_F l = 100
tau_m = 100.0
dos = 1 / (2 * np.pi)
fermi = 0.5
width0 = 1 / (2 * tau_m)
diff_m = tau_m / 2
# impurity strength from the self-energy condition in the shell |xi| < E_F
strength = width0 / (dos * 2 * np.arctan(fermi / width0))
node, weight = np.polynomial.legendre.leggauss(180)
theta = 2 * np.pi * (np.arange(128) + 0.5) / 128
cosine = np.cos(theta)[None, :]


def shell_integrals(q, dephasing):
    """Return step weight Pi, bare current box, and dressed current vertex.

    dephasing = tau/tau_phi enters as additional level broadening.
    """
    a = width0 * (1 + dephasing)
    edge = np.arctan(fermi / a)
    xi = (a * np.tan(edge * node))[:, None]
    measure = (edge * weight)[:, None] * (xi**2 + a**2) / a
    measure = dos * measure / len(theta)
    k = np.sqrt(2 * (fermi + xi))
    xi2 = xi - k * q * cosine + q * q / 2
    gr1 = 1 / (-xi + 1j * a)
    gr2 = 1 / (-xi2 + 1j * a)
    step = strength * np.sum(measure * gr1 * gr2.conj()).real
    current = 0.5 * (k * q * cosine - k**2)
    box = np.sum(measure * current * np.abs(gr1)**2 * np.abs(gr2)**2)
    vertex = np.sum(measure * k * cosine * np.abs(gr1)**2 * gr2)
    return step, box, vertex


# Drude conductivity: retarded-advanced bubble against n e^2 tau/m
edge0 = np.arctan(fermi / width0)
xi0 = width0 * np.tan(edge0 * node)
bubble = np.sum(edge0 * weight / width0 * dos * (fermi + xi0))
drude_ratio = 2 / (2 * np.pi) * bubble / (tau_m / (2 * np.pi))
assert abs(drude_ratio - 1) < 0.02   # finite k_F l

# one scattering step against its closed form
step_error = 0.0
for ql in (0.1, 0.5, 1.0, 2.0):
    step_num = shell_integrals(ql / tau_m, 0.01)[0]
    step_formula = 1 / np.sqrt(1.01**2 + ql**2)
    step_error = max(step_error, abs(step_num - step_formula))
assert step_error < 0.01             # finite k_F l

# current factor at Q = 0 against -4 pi nu D tau^2
box_zero = shell_integrals(0.0, 0.0)[1]
box_ratio = box_zero / (-4 * np.pi * dos * diff_m * tau_m**2)
assert abs(box_ratio - 1) < 0.02     # finite k_F l


# dressed boxes: two of them (retarded and advanced), averaged over direction
def dressed_to_bare(ql):
    _, box, vertex = shell_integrals(ql / tau_m, 0.0)
    return abs(2 * 0.5 * strength * (vertex**2).real / box)


dressed_small = dressed_to_bare(0.05)
dressed_large = dressed_to_bare(0.10)
dressed_growth = dressed_large / dressed_small
assert abs(dressed_growth - 4) < 0.2
assert dressed_large < 0.02


def crossed_conductivity(time_ratio):
    """Crossed series, two or more impurities, Q l < 3; units e^2/hbar."""
    qnode, qweight = np.polynomial.legendre.leggauss(64)
    low, high = np.log(1e-4), np.log(3.0)
    logs = 0.5 * (high - low) * qnode + 0.5 * (high + low)
    total = 0.0
    for log_ql, w in zip(logs, 0.5 * (high - low) * qweight):
        q = np.exp(log_ql) / tau_m
        step, box, _ = shell_integrals(q, 1 / time_ratio)
        series = strength * step / (1 - step)
        total += w * q * q / (2 * np.pi) * series * box
    return 2 / (2 * np.pi) * total


crossed_300 = crossed_conductivity(300.0)
crossed_3000 = crossed_conductivity(3000.0)
slope = (crossed_3000 - crossed_300) / np.log(10.0)
slope_formula = -1 / (2 * np.pi**2)
assert abs(slope / slope_formula - 1) < 0.03   # mainly finite tau/tau_phi

# ---- Worked example: rough parameters of a low-density GaAs quantum well
e, hbar, kb = const.e, const.hbar, const.k
density = 1e15          # m^-2
mobility = 3.0          # m^2/(V s)
mass = 0.067 * const.m_e
well = 20e-9            # m
temperature = 1.0       # K
tau_phi = 50e-12        # s
gamma_so = 10.0 * e * 1e-30   # J m^3, rough cubic spin-orbit coefficient

tau = mobility * mass / e
kf = np.sqrt(2 * np.pi * density)
vf = hbar * kf / mass
path = vf * tau
diffusion = vf**2 * tau / 2
ef = (hbar * kf)**2 / (2 * mass)
l_phi = np.sqrt(diffusion * tau_phi)
sigma0 = density * e * mobility
ratio = tau_phi / tau
unit = e**2 / (2 * np.pi**2 * hbar)
delta = -unit * np.log(ratio)


def return_sum(window, low, high):
    """Integral of the return density times a window, in s/m^2."""
    value = quad(lambda s: window(np.exp(s)) / (4 * np.pi * diffusion),
                 np.log(low), np.log(high), limit=400, epsabs=0, epsrel=1e-9)
    return value[0]


path_factor = -2 * e**2 * diffusion / (np.pi * hbar)
sum_sharp = return_sum(lambda t: 1.0, tau, tau_phi)
delta_sum = path_factor * sum_sharp
delta_soft = path_factor * return_sum(
    lambda t: -np.expm1(-t / tau) * np.exp(-t / tau_phi),
    1e-10 * tau, 60 * tau_phi)
delta_mixed = path_factor * return_sum(
    lambda t: np.exp(-t / tau_phi), tau, 60 * tau_phi)
assert abs(delta_sum / delta - 1) < 1e-6
assert abs(delta_soft / (-unit * np.log(1 + ratio)) - 1) < 1e-6
assert l_phi > path and kf * path > 5 and l_phi > well

sheet0 = 1 / sigma0
sheet_rise = 1 / (sigma0 + delta) - sheet0

# rough sizes of effects left out of the model; the spin-orbit estimate omits
# the coupling between triplets, which cancels its leading term
thermal = kb * temperature * tau / hbar
delta_exchange = unit * np.log(thermal)
g_film = np.pi * hbar * sigma0 / e**2
tau_ee = hbar / (kb * temperature) * 2 * g_film / np.log(g_film)
splitting = 2 * gamma_so * (np.pi / well)**2 * kf
spin_rate = (splitting / hbar)**2 * tau
log_loss = (np.log(1 + spin_rate * tau_phi / 2)
            + 0.5 * np.log(1 + spin_rate * tau_phi))
subband = 3 * (hbar * np.pi / well)**2 / (2 * mass)
field = hbar / (4 * e * diffusion * tau_phi)
assert subband > ef and thermal < 1

print(f"Flight return density x 4 pi D t, t=5 tau: {flight_5:.3f}")
print(f"Flight return density x 4 pi D t, t=20 tau: {flight_20:.3f}")
print(f"Backscatter/background, no flux: {echo_no_flux:.3f}")
print(f"Backscatter/background, random bond phases: {echo_flux:.3f}")
print(f"Quadrature tests at k_F l: {tau_m:.0f}")
print(f"Drude bubble / (n e^2 tau/m): {drude_ratio:.4f}")
print(f"Largest error of step weight Pi: {step_error:.5f}")
print(f"Current factor / formula: {box_ratio:.4f}")
print(f"Dressed/bare box at Q l=0.1: {dressed_large:.5f}")
print(f"Its growth when Q doubles: {dressed_growth:.3f}")
print(f"Crossed sum, tau_phi/tau=300: {crossed_300:.5f} e^2/hbar")
print(f"Crossed sum, tau_phi/tau=3000: {crossed_3000:.5f} e^2/hbar")
print(f"Slope per ln(tau_phi): {slope:.5f} e^2/hbar")
print(f"Slope from formula: {slope_formula:.5f} e^2/hbar")
print(f"Electron density: {density*1e-4:.2e} cm^-2")
print(f"Mobility: {mobility*1e4:.0f} cm^2/Vs")
print(f"Effective mass: {mass/const.m_e:.3f} m_e")
print(f"Well width: {well*1e9:.0f} nm")
print(f"Temperature: {temperature:.1f} K")
print(f"Phase-coherence time: {tau_phi*1e12:.1f} ps")
print(f"Elastic time tau: {tau*1e12:.3f} ps")
print(f"Fermi wave number: {kf*1e-9:.4f} nm^-1")
print(f"Fermi velocity: {vf:.3e} m/s")
print(f"Fermi energy: {ef/e*1e3:.2f} meV")
print(f"Mean free path: {path*1e9:.1f} nm")
print(f"k_F l: {kf*path:.2f}")
print(f"Diffusion constant: {diffusion*1e4:.1f} cm^2/s")
print(f"Coherence length: {l_phi*1e9:.0f} nm")
print(f"tau_phi/tau: {ratio:.2f}")
print(f"ln(tau_phi/tau): {np.log(ratio):.3f}")
print(f"Summed return density: {sum_sharp*1e12*1e-12:.3e} s/m^2")
print(f"e^2/(2 pi^2 hbar): {unit*1e6:.3f} uS")
print(f"Drude sheet conductivity: {sigma0*1e6:.1f} uS")
print(f"Weak-localization correction: {delta*1e6:.2f} uS")
print(f"Correction / Drude: {100*delta/sigma0:.2f} %")
print(f"Drude sheet resistance: {sheet0:.1f} ohm")
print(f"Rise of sheet resistance: {sheet_rise:.1f} ohm")
print(f"Correction, smooth cutoffs: {delta_soft*1e6:.2f} uS")
print(f"Correction, sharp tau only: {delta_mixed*1e6:.2f} uS")
print(f"Neglected exchange correction: {delta_exchange*1e6:.2f} uS")
print(f"k_B T tau/hbar: {thermal:.3f}")
print(f"k_B T/E_F: {kb*temperature/ef:.4f}")
print(f"Estimated e-e dephasing time: {tau_ee*1e12:.1f} ps")
print(f"Rough spin-orbit coefficient: {gamma_so/e*1e30:.0f} eV A^3")
print(f"Spin splitting at k_F: {splitting/e*1e3:.4f} meV")
print(f"Fastest spin relaxation time: {1e12/spin_rate:.0f} ps")
print(f"Spin-orbit overestimate, uncoupled triplets: {unit*log_loss*1e6:+.2f} uS")
print(f"Second subband above first, hard walls: {subband/e*1e3:.1f} meV")
print(f"Field scale where suppression begins: {field*1e3:.3f} mT")
print("success")
```

Running it gives:

```
Flight return density x 4 pi D t, t=5 tau: 1.012
Flight return density x 4 pi D t, t=20 tau: 0.997
Backscatter/background, no flux: 1.971
Backscatter/background, random bond phases: 0.991
Quadrature tests at k_F l: 100
Drude bubble / (n e^2 tau/m): 0.9936
Largest error of step weight Pi: 0.00353
Current factor / formula: 1.0000
Dressed/bare box at Q l=0.1: 0.00249
Its growth when Q doubles: 3.970
Crossed sum, tau_phi/tau=300: -0.32517 e^2/hbar
Crossed sum, tau_phi/tau=3000: -0.44367 e^2/hbar
Slope per ln(tau_phi): -0.05146 e^2/hbar
Slope from formula: -0.05066 e^2/hbar
Electron density: 1.00e+11 cm^-2
Mobility: 30000 cm^2/Vs
Effective mass: 0.067 m_e
Well width: 20 nm
Temperature: 1.0 K
Phase-coherence time: 50.0 ps
Elastic time tau: 1.143 ps
Fermi wave number: 0.0793 nm^-1
Fermi velocity: 1.370e+05 m/s
Fermi energy: 3.57 meV
Mean free path: 156.5 nm
k_F l: 12.41
Diffusion constant: 107.2 cm^2/s
Coherence length: 732 nm
tau_phi/tau: 43.75
ln(tau_phi/tau): 3.779
Summed return density: 2.805e+01 s/m^2
e^2/(2 pi^2 hbar): 12.331 uS
Drude sheet conductivity: 480.7 uS
Weak-localization correction: -46.59 uS
Correction / Drude: -9.69 %
Drude sheet resistance: 2080.5 ohm
Rise of sheet resistance: 223.3 ohm
Correction, smooth cutoffs: -46.87 uS
Correction, sharp tau only: -39.76 uS
Neglected exchange correction: -23.43 uS
k_B T tau/hbar: 0.150
k_B T/E_F: 0.0241
Estimated e-e dephasing time: 51.9 ps
Rough spin-orbit coefficient: 10 eV A^3
Spin splitting at k_F: 0.0391 meV
Fastest spin relaxation time: 248 ps
Spin-orbit overestimate, uncoupled triplets: +2.32 uS
Second subband above first, hard walls: 42.1 meV
Field scale where suppression begins: 0.307 mT
success
```
